# Why diode recovery turns snappy and loop inductance makes overvoltage

## Definitions and conventions

A p+/n/n+ diode has a lightly doped base from the anode junction at \(x=0\) to the n+ cathode at \(x=W\). Its donor density is \(N\), its permittivity \(\varepsilon\), its area \(A\). Forward conduction has filled the base with plasma: holes of density \(p\) and electrons of density \(p+N\), so that the base is neutral.

Time starts when the current passes zero towards reverse. Reverse current \(I=AJ\) and reverse voltage \(v\) are positive. Inside the diode the reverse current and the field, of magnitude \(E\), point towards the anode; holes move left and electrons right. The depletion region occupies \(0<x<w\). The elementary charge is \(q\), the mobilities are \(\mu_n\) and \(\mu_p\), and \(b=\mu_n/\mu_p\). Capacitances written \(C\) are per unit area.

The loop contains a bus \(V_R\), an inductance \(L\) and a switch that limits the current ramp to \(a\). **Exhaustion** means that the plasma is gone. Recovery is called **snappy** if reverse current still flows at exhaustion, and **soft** if the current reaches zero first. These words refer only to the order of the two events; they are not the softness factor of data sheets, which compares the fall of the reverse current with its rise.

The analytic model is one-dimensional. It starts from uniform plasma, neither contact injects carriers during recovery, and diffusion, recombination and avalanche are left out until their sizes are examined below.

## What happens in the base

The plasma is removed from both ends. At the depletion edge, an advance \(dw\) removes \((p+N)dw\) electrons per area. They can leave only through the plasma, because the anode supplies none and the depletion region contains none. The plasma carries away \((p+N)\mu_nE\,dt\) electrons per area, hence

\[
(p+N)\frac{dw}{dt}=(p+N)\mu_nE
\quad\Rightarrow\quad \frac{dw}{dt}=\mu_nE .
\]

At the cathode end the n+ layer supplies no holes. If the plasma has receded from it by \(y\), the hole balance is \(p\,dy/dt=p\mu_pE\), so \(dy/dt=\mu_pE\). Behind this front lies neutral n-type material with electron density \(N\).

Both fronts see the same plasma field, so \(y=w/b\). They meet when \(w+w/b=W\):

\[
w_s=\frac{b}{1+b}W. \tag{1}
\]

For uniform plasma this position does not depend on \(p\), on the current or on its history.

The current in the plasma is the sum of both drift currents. With \(\mu_p=\mu_n/b\),

\[
J=q\left[(p+N)\mu_n+p\mu_p\right]E
=q\left[N+p\left(1+\frac1b\right)\right]\mu_nE
=qN_*\frac{dw}{dt}, \tag{2}
\]

where \(N_*=N+p(1+1/b)\). Integration up to exhaustion gives the extracted charge per area,

\[
qN_*w_s=q\left[Nw_s+p\,\frac{1+b}{b}\,\frac{bW}{1+b}\right]=q(Nw_s+pW).
\]

This is the stored hole charge plus the charge of the electrons that had neutralised the donors now depleted.

## Why the voltage rises slowly while plasma remains

With donors alone in the depletion region, Poisson's equation gives \(E(x)=qN(w-x)/\varepsilon\) and \(v=qNw^2/(2\varepsilon)\). Holes on their way to the anode add positive charge. To find it, split the total current into hole current \(J_h\) and displacement current:

\[
J=J_h+\varepsilon\frac{\partial E}{\partial t}
=J_h+qN\frac{dw}{dt}=J_h+\frac{N}{N_*}J .
\]

Here the slow change of the mobile charge itself has been neglected. At saturated velocity \(v_h\), the hole charge density is \(J_h/v_h\), and therefore

\[
v=\frac{qNw^2}{2\varepsilon}
+\left(1-\frac N{N_*}\right)\frac{w^2}{2\varepsilon v_h}J. \tag{3}
\]

The second term acts as a series resistance and damps the circuit. Without it, \(dv=(qNw/\varepsilon)dw\), while the charge delivered is \(dQ=qN_*dw\). Their ratio is

\[
C_{\rm plasma}=\frac{dQ}{dv}=\frac{N_*}{N}\,\frac{\varepsilon}{w}. \tag{4}
\]

This is charge per voltage step, not a store of recoverable energy: most of the extracted carriers give their energy to the lattice.

After exhaustion, advancing the edge removes only the electrons that neutralise donors. Then \(dQ=qN\,dw\), with the same \(dv\), so

\[
C_{\rm bare}=\frac{\varepsilon}{w}\quad(w<W),\qquad
C_{\rm bare}=\frac{\varepsilon}{W}\quad(\text{fully depleted}). \tag{5}
\]

In the second case the field rises uniformly: \(dQ=\varepsilon\,dE\) and \(dv=W\,dE\). At equal \(w\), exhaustion lowers the capacitance by the factor \(N_*/N\). The current cannot jump, because it flows through an inductor. The voltage must therefore rise faster, by about that factor.

## How the loop turns this into overvoltage

At first the switch holds \(dI/dt=a\). Once the voltage left for the inductance falls below \(La\), the loop takes over:

\[
L\frac{dI}{dt}=V_R-v. \tag{6}
\]

The current peaks at \(v=V_R\). From then on

\[
v-V_R=L\left|\frac{dI}{dt}\right|.
\]

Overvoltage and rapid current fall are thus one event. The diode's voltage rise forces the current down, and the inductance fixes how fast it falls for a given excess voltage.

### The criterion

Multiply (6) by \(I\,dt=A\,dQ\). From the current peak \(I_{RM}\) to a later current \(I\),

\[
\frac L2\left(I_{RM}^2-I^2\right)=A\int(v-V_R)\,dQ. \tag{7}
\]

Recovery is soft if the right side can reach \(LI_{RM}^2/2\) before the fronts meet. A simple estimate follows if the hole term in (3) is dropped. Let \(w_R=\sqrt{2\varepsilon V_R/(qN)}\), so \(v=V_R(w/w_R)^2\), and put \(w=w_R(1+\delta)\). Then

\[
\int_{w_R}^{w}(v-V_R)\,qN_*dw
=qN_*V_Rw_R\left[\frac{(1+\delta)^3-1}{3}-\delta\right]
=qN_*V_Rw_R\left(\delta^2+\frac{\delta^3}{3}\right).
\]

If the ramp lasts nearly to the peak, \(I=at\) and the extracted charge is \(I_{RM}^2/(2a)=AqN_*w_R\). Hence \(LI_{RM}^2/2=LaAqN_*w_R\). Equating the energies at \(I=0\) and keeping the leading power of \(\delta\) gives \(\delta^2=aL/V_R\). The base must be wide enough for \(w_s\) to lie beyond this point:

\[
W>W_c\approx\left(1+\frac1b\right)\sqrt{\frac{2\varepsilon V_R}{qN}}
\left(1+\sqrt{\frac{aL}{V_R}}\right). \tag{8}
\]

This rule holds for uniform plasma, sharp fronts, \(aL\ll V_R\) and weak hole damping. The plasma density has cancelled: denser plasma slows the fronts but also raises the peak current. Under the same conditions it does not cancel from the severity of a snap, because \(I_{RM}\propto\sqrt{N_*}\). In much denser plasma, hole damping can reverse this trend.

### The peak after exhaustion

Let current \(I_s\) and voltage \(v_s\) remain at exhaustion. Equation (7), taken on to zero current, becomes

\[
\frac{LI_s^2}{2}=A\int_{v_s}^{v_{\rm pk}}C_{\rm bare}(v)(v-V_R)\,dv. \tag{9}
\]

While the base is partly depleted, \(C_{\rm bare}dv=qN\,dw\), and the integral per area is a difference of

\[
U(w)=qN\left(\frac{qNw^3}{6\varepsilon}-V_Rw\right).
\]

Full depletion occurs at \(v_F=qNW^2/(2\varepsilon)\). Beyond it, constant capacitance contributes \(\frac{\varepsilon}{2W}[(v_{\rm pk}-V_R)^2-(v_F-V_R)^2]\). Solving (9) gives

\[
v_{\rm pk}=V_R+\sqrt{(v_F-V_R)^2+\frac{2W}{\varepsilon}
\left[\frac{LI_s^2}{2A}-U(W)+U(w_0)\right]}, \tag{10}
\]

with \(w_0=\sqrt{2\varepsilon v_s/(qN)}\), the width that supports \(v_s\) once the holes have left. The formula requires \(v_s<v_F\) and enough energy to deplete the base fully, which makes the bracket positive.

If \(v_s\approx V_R\) and the capacitance is nearly constant, (9) reduces to

\[
v_{\rm pk}-V_R\approx I_s\sqrt{\frac{L}{AC_{\rm bare}}}. \tag{11}
\]

If \(I_s\to0\) near the bus voltage, this overvoltage vanishes. A large \(I_{RM}\) is therefore not enough for a snap; current must remain at exhaustion.

## How large: a 5 kV example

The parameters are rough, rounded values in the regime of a 10 kV-class 4H-SiC diode: \(N=10^{15}\) cm⁻³, \(p=10^{16}\) cm⁻³, relative permittivity 10, mobilities 900 and 120 cm²/Vs, and \(v_h=10^7\) cm/s at 300 K. The circuit has \(V_R=5\) kV, \(L=100\) nH, \(A=0.4\) cm² and \(a=300\) A/µs. Bases of 82 and 100 µm are compared with everything else fixed.

Here \(b=7.5\) and \(N_*/N=1+10(1+1/7.5)=12.3\). Equation (1) puts the meeting point of the short base at \(7.5\times82/8.5=72.4\) µm.

These results were tested against a transient solution for electrons, holes and field, including displacement current and the loop. It contains the carrier equations but no imposed front speeds or capacitances. Diffusion was first switched off, to match the analytic assumptions.

| Quantity, without diffusion | Formula | Transport |
|---|---:|---:|
| Meeting point, short base | 72.4 µm | 72.4 µm |
| Charge at exhaustion, short base | 14.3 µC/cm² | 14.3 µC/cm² |
| Capacitance with plasma, 3–4.5 kV | 1.71 nF/cm² | 1.61 nF/cm² |
| Capacitance, fully depleted short base | 0.108 nF/cm² | 0.108 nF/cm² |

The plasma capacitance in the formula column omits the hole term of (3). That term raises the voltage for a given extracted charge, which has the sign of the 5% difference. The two transport capacitances differ by a factor of 15 rather than 12.3. They belong to different depletion widths, which alone would give 15.8; the hole term lowers this to 15.

**Short base.** At exhaustion, 195 ns after current zero, 57.1 A of the 58.1 A peak still flows. The donor term of (3) gives about 4.74 kV at 72.4 µm and the hole term about 0.39 kV, together 5.12 kV when added before rounding; transport gives 5.14 kV. The snap thus begins just past the current peak. Equation (11) then yields

\[
57.1\ {\rm A}\times\sqrt{\frac{100\ {\rm nH}}{0.4\times108\ {\rm pF}}}
\approx57.1\ {\rm A}\times48\ \Omega\approx2.75\ {\rm kV}.
\]

Equation (10), started from the transport values of \(I_s\) and \(v_s\), predicts a peak of 7.75 kV. Transport gives **7.68 kV**, an overvoltage of 2.68 kV. The current falls from exhaustion to zero in 3.8 ns, at up to \(2.68\ {\rm kV}/100\ {\rm nH}=27\) A/ns. The imposed ramp was 0.3 A/ns.

**Long base.** The peak current is again 58.1 A, but it decays to zero in about 15 ns while plasma remains. Transport gives a peak of **5.54 kV**, as does integration of (2), (3) and (6). The overvoltage is one fifth of that in the short base, at the same bus, ramp, inductance and plasma density. This recovery is soft only in the sense defined above: the current still falls at up to 5.4 A/ns, 18 times the imposed ramp, and its fall lasts less than a tenth of its rise.

Integration of the front model puts the critical width at 88 µm. The estimate (8), with \(w_R=74.3\) µm and \(\sqrt{aL/V_R}=\sqrt{30/5000}=0.077\), gives 91 µm. A 94 µm base tests the causal claim: it has less reserve than the 100 µm base but still enough, and its peak agrees with that of the wider base to 2 V. With sharp fronts, once current reaches zero before exhaustion, further reserve does not change this peak.

**Half the inductance.** With 50 nH and the short base, 56.3 A remains at exhaustion, almost the same current. The peak falls to 6.82 kV; equation (10) gives 6.91 kV. The overvoltage drops from 2.68 to 1.82 kV, a factor of 0.68, close to the \(1/\sqrt2\) of (11). The current at exhaustion is set mainly by the ramp and the stored charge, and the inductance sets what that current costs in voltage.

Halving the number of grid cells changes the two main peaks by 12 and 20 V. One cell of the long base corresponds to a 70 V step in depletion voltage, so agreement within a few volts should not be read as absolute accuracy.

## What blurs the transition

Diffusion softens the snap noticeably. With it included, the short-base peak falls from 7.68 to 7.02 kV and the long-base peak from 5.54 to 5.51 kV. The snap survives, but its overvoltage is about a quarter smaller. Halving the number of grid cells changes these two peaks by about 20 and 6 V, and exponentially fitted (Scharfetter–Gummel) fluxes on the same grid raise the short-base peak by about 30 V. That peak is therefore uncertain by a few tens of volts.

An estimate shows why sharp fronts are doubtful on the cathode side. The ambipolar diffusion coefficient, \(2D_nD_p/(D_n+D_p)\) with \(D=\mu k_BT/q\), is about 5.5 cm²/s. Over 195 ns the diffusion length \(\sqrt{Dt}\) is about 10 µm, as large as the 9.6 µm travelled by the cathode-side front. A plausible reading, not tested separately, is that the blurred edge releases its last carriers gradually, so that the capacitance falls over a range of voltage instead of at one point.

The other omissions have these sizes:

- **Recombination.** A rough lifetime of 2 µs would remove about 9% of the plasma by the time of exhaustion. Uniform loss leaves (1) unchanged, because the ratio of front speeds is still \(b\), but it lowers the peak current.
- **Avalanche.** The snappy diode reaches 1.68 MV/cm. The hole ionization integral at this peak depends strongly on the coefficients used: one published set gives 0.06, others about 2. If only holes ionize, a hole current crossing the whole depletion region is multiplied by the exponential of this integral, so it grows by 7% in the first case and roughly tenfold in the second. With the larger coefficients it would already grow by roughly 40% at exhaustion. Avalanche may therefore change the calculated voltages, and its effect on them was not calculated. This concerns the flat junction; field crowding at a device edge is not included.
- **Mobility ratio.** With \(b=5\), the short-base fronts meet at 68.3 µm instead of 72.4 µm. If the depletion width at soft current zero stays at 77.6 µm, the critical base width rises from 88 to \(77.6\times6/5=93\) µm.
- **Hole velocity.** The value \(v_h=10^7\) cm/s is rough, and slower holes damp more. In the front model followed by (9), the short-base peak falls from 7.76 kV to 7.59 kV at \(7\times10^6\) cm/s and to 7.25 kV at \(5\times10^6\) cm/s, and the critical width falls to 87 and 86 µm.

## Plasma shape matters as well as plasma quantity

Real plasma is not uniform. Let \(p(x)\gg N\) over most of the base and again neglect diffusion. In this limit both carrier currents are fixed fractions of \(J\), so the interior profile stays put while its ends are removed. For the anode-side front, (2) gives \(q(1+1/b)p\,dw=J\,dt\). For the cathode-side front, \(p\,dy/dt=p\mu_pE\) and \(J=q(1+b)p\mu_pE\) give \(q(1+b)p\,dy=J\,dt\). Both fronts have passed the same total charge when they meet:

\[
\left(1+\frac1b\right)\int_0^{w_s}p\,dx=(1+b)\int_{w_s}^{W}p\,dx
\quad\Rightarrow\quad
\frac{\int_0^{w_s}p\,dx}{\int_{w_s}^{W}p\,dx}=b. \tag{12}
\]

The fronts meet where the stored plasma is divided \(b:1\). Uniform plasma recovers (1). For plasma rising linearly from the anode, \((w_s/W)^2=b/(1+b)\), which puts the meeting point of the 82 µm base at 77 µm. For plasma falling linearly to zero at the cathode, \((1-w_s/W)^2=1/(1+b)\), and the point moves to 54 µm in this limit (about 55 µm for the doping and mean density of the example, since \(p\gg N\) fails near the cathode). Plasma near the cathode is the useful reserve, because the depletion region reaches it last.

## What to do about it

**Keep plasma near the cathode.** Weaker anode injection, or a shorter lifetime near the anode, tilts the profile in the favourable direction of (12). The price can be a higher on-state voltage.

**Give the depletion region room.** A wider base raises \(w_s\); a higher \(N\) reduces the width needed at a given bus voltage. The first adds on-state and recovery loss, the second raises the peak field at a given voltage. Equation (8) is a first sizing rule under its stated conditions, not a guarantee for a diffuse or strongly tilted plasma.

**Reduce loop inductance.** At fixed \(I_s\) and \(C_{\rm bare}\), overvoltage scales as \(\sqrt L\). Lower \(L\) also reduces the reserve required by (8).

**Slow the ramp.** In the sharp-front model, \(I_{RM}\propto\sqrt a\), so a snap near the current peak weakens in roughly the same proportion. The price can be a higher switching loss in the transistor.

**Add capacitance close to the diode.** A parallel capacitance \(C_p\) changes \(AC_{\rm bare}\) in (11) to \(AC_{\rm bare}+C_p\). The example diode has 43 pF when depleted, so about 130 pF would halve the estimated overvoltage at fixed \(I_s\). The capacitor's own connection must have much less inductance than the loop, and a resistor is needed if the later ringing is to be damped.

**Test at the highest bus voltage and over the range of load current.** Raising \(V_R\) pushes the depletion edge towards the cathode before the current even peaks. The load dependence cannot be read from (8), since real plasma changes its shape as well as its density with current.

## The example beside a real diode

A base near 100 µm with doping around \(10^{15}\) cm⁻³ or below is a reasonable scale for a 10 kV-class 4H-SiC PiN diode, and 100 nH is plausible for a high-voltage loop. The chosen plasma is thin: with the 2 µs lifetime, recombination in the short base takes only 2.6 A of forward current, which represents light load. Recombination in the end layers would add to this current. Real devices break the assumption of sharp fronts, and including diffusion moves the calculated overvoltage from 2.68 to 2.02 kV. They also have nonuniform plasma. For ideal end layers, the 2 µs lifetime and the same mean density, the ambipolar diffusion equation makes the plasma in the 100 µm base more than four times denser at the anode than at the cathode. With that profile, the sharp-front model makes this base snap too, though weakly: the current has already fallen well below its 63 A peak at exhaustion, and the peak voltage is about 6 kV. Its soft recovery above therefore belongs to uniform plasma. Real switches add capacitance and resistance, whose effect on the peak was not calculated. The voltages are therefore model results for one set of conditions, not ratings. The values for uniform plasma are in the numerical output below.

## Computed values

```
Donor density: 1e+15 cm^-3
Initial plasma hole density: 1e+16 cm^-3
Relative permittivity: 10 (no unit)
Electron, hole mobility: 900, 120 cm2/Vs
Saturation velocity: 1e+07 cm/s
Temperature: 300 K
Bus voltage: 5000 V
Area: 0.4 cm2
Loop inductances: 100, 50 nH
Imposed current ramp: 300 A/us
Short, long, extra base: 82, 100, 94 um
Mobility ratio b: 7.5 (no unit)
N*: 1.233e+16 cm^-3
N*/N: 12.33 (no unit)
Short base front meeting, formula: 72.35 um
Short base front meeting, transport: 72.36 um
Charge at exhaustion, formula: 14.3 uC/cm2
Charge at exhaustion, transport: 14.26 uC/cm2
Plasma capacitance 3-4.5 kV, formula: 1705 pF/cm2
Plasma capacitance 3-4.5 kV, transport: 1612 pF/cm2
Bare capacitance, formula: 108 pF/cm2
Bare capacitance, transport: 107.9 pF/cm2
Critical base width, front model: 87.99 um
Depletion width at soft current zero, model: 77.64 um
Peak reverse current, front model: 58.15 A
Peak reverse current, long base transport: 58.1 A
Peak reverse current, short base transport: 58.07 A
Current at exhaustion, short base: 57.14 A
Voltage at exhaustion, short base: 5144 V
Time of exhaustion after current zero: 195 ns
Exhaustion to zero current, short base: 3.805 ns
Peak to zero current, long base: 14.69 ns
Soft peak voltage, front model: 5542 V
Soft peak voltage, transport: 5535 V
Soft peak voltage, extra base: 5533 V
Snappy peak voltage, front and energy model: 7756 V
Snappy peak voltage, transport: 7679 V
Snappy peak from transport state and energy: 7747 V
Simple I sqrt(L/C) overvoltage: 2750 V
50 nH: current at exhaustion: 56.27 A
50 nH: peak voltage, transport: 6815 V
50 nH: peak voltage, energy law: 6910 V
Largest current fall rate, short base: 26.79 A/ns
Largest current fall rate, long base: 5.354 A/ns
With diffusion: short base peak voltage: 7017 V
With diffusion: long base peak voltage: 5508 V
Grid shift, short base peak: -11.82 V
Grid shift, long base peak: -19.81 V
Voltage step of one long-base cell: 70.25 V
Mobile hole charge / donor charge: 0.09061 (no unit)
Rough carrier lifetime: 2 us
Forward current supporting short-base plasma: 2.628 A
Plasma fraction lost to recombination: 0.09291 (no unit)
Peak field in snappy diode: 1.678 MV/cm
Hole ionization integral at that peak: 0.06377 (no unit)
Meeting point if mobility ratio is 5: 68.33 um
```
